# Why SOSEX Need Not Improve an Energy Difference: The H3 Barrier: verification in Python

```python
"""
Does SOSEX improve every energy difference obtained from direct RPA?
Results under test: for one electron SOSEX = -Ec(RPA); for a closed-shell
electron pair SOSEX = -Ec(RPA)/2. In stretched restricted H2 the latter
spoils an energy difference that RPA describes better. The collinear
H + H2 barrier is then computed with and without SOSEX, and compared with
full configuration interaction (FCI) in the same basis.
Symbols: gaps = empty minus occupied orbital energies; direct = (ia|jb);
exchange = (ib|ja) for equal spins; amplitudes = direct-ring amplitudes.
Energies are in hartree and lengths in bohr unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.linalg import block_diag
from pyscf import ao2mo, dft, fci, gto, lib, mp, scf

lib.num_threads(1)
KJ_PER_MOL = (constants.physical_constants["Hartree energy"][0]
              * constants.N_A / 1000.0)


def make_molecule(positions, basis, symmetric=True):
    count = len(positions)
    return gto.M(atom=[("H", (0.0, 0.0, z)) for z in positions],
                 unit="Bohr", basis=basis, spin=count % 2, verbose=0,
                 symmetry="D2h" if symmetric and count > 1 else False)


def solve_rings(gaps, direct):
    """Return the plasmon-formula energy and the ring amplitudes."""
    root = np.sqrt(gaps)
    matrix = root[:, None] * (np.diag(gaps) + 2 * direct) * root
    squares, vectors = np.linalg.eigh(matrix)
    omega = np.sqrt(squares)
    plus = root[:, None] * vectors / np.sqrt(omega)
    minus = vectors * np.sqrt(omega) / root[:, None]
    forward, backward = (plus + minus) / 2, (plus - minus) / 2
    amplitudes = np.linalg.solve(forward.T, backward.T).T
    energy = 0.5 * (omega.sum() - gaps.sum() - np.trace(direct))
    return energy, amplitudes


def calculate(positions, basis="cc-pvtz", functional="PBE"):
    """Exact exchange, direct RPA and SOSEX on one set of orbitals."""
    mol = make_molecule(positions, basis)
    repulsion = mol.intor("int2e", aosym="s8")
    mf = dft.UKS(mol)
    mf.xc = functional
    mf._eri = repulsion
    mf.max_cycle = 100
    if len(positions) > 1:
        mf.irrep_nelec = {"Ag": (1, 1)}
    mf.kernel()
    assert mf.converged
    density = np.array(mf.make_rdm1())
    coulomb, fock_exchange = scf.hf.dot_eri_dm(repulsion, density, hermi=1)
    total_density = density.sum(axis=0)
    exx = (np.sum(mf.get_hcore() * total_density) + mol.energy_nuc()
           + 0.5 * np.sum(coulomb.sum(axis=0) * total_density)
           - 0.5 * np.sum(fock_exchange * density))
    spaces, gap_list = [], []
    for spin in (0, 1):
        filled = np.asarray(mf.mo_occ[spin]) > 0.5
        if not filled.any():
            continue
        coefficients = np.asarray(mf.mo_coeff[spin])
        levels = np.asarray(mf.mo_energy[spin])
        spaces.append((coefficients[:, filled], coefficients[:, ~filled]))
        gap_list.append((levels[~filled][None, :]
                         - levels[filled][:, None]).ravel())
    direct = np.block([[ao2mo.general(repulsion, left + right, compact=False)
                        for right in spaces] for left in spaces])
    exchange_blocks, mask_blocks, start = [], [], 0
    for occupied, empty in spaces:
        no, nv = occupied.shape[1], empty.shape[1]
        size = no * nv
        block = direct[start:start + size, start:start + size]
        exchange_blocks.append(block.reshape(no, nv, no, nv)
                               .transpose(0, 3, 2, 1).reshape(size, size))
        mask_blocks.append(np.kron(np.eye(no), np.ones((nv, nv))))
        start += size
    exchange = block_diag(*exchange_blocks)
    same_orbital = block_diag(*mask_blocks)
    gaps = np.concatenate(gap_list)
    assert gaps.min() > 0
    ring, amplitudes = solve_rings(gaps, direct)
    sosex = -0.5 * np.sum(exchange * amplitudes)
    own = -0.5 * np.sum(exchange * amplitudes * same_orbital)
    return dict(exx=exx, ring=ring, sosex=sosex, own=own, gaps=gaps,
                direct=direct, exchange=exchange, amplitudes=amplitudes,
                rpa=exx + ring, corrected=exx + ring + sosex)


def lowest_eigenvalue(apply, diagonal, start):
    """Davidson iteration for the lowest state reached from start."""
    basis = [start / np.linalg.norm(start)]
    images = [apply(basis[0])]
    for _ in range(80):
        vectors, products = np.array(basis), np.array(images)
        small = vectors @ products.T
        values, mixing = np.linalg.eigh((small + small.T) / 2)
        state = mixing[:, 0] @ vectors
        residual = mixing[:, 0] @ products - values[0] * state
        if np.linalg.norm(residual) < 1e-5:
            return values[0]
        denominator = diagonal - values[0]
        denominator = np.where(abs(denominator) < 0.1, 0.1, denominator)
        trial = residual / denominator
        for _ in range(2):
            trial = trial - (vectors @ trial) @ vectors
        basis.append(trial / np.linalg.norm(trial))
        images.append(apply(basis[-1]))
    raise RuntimeError("FCI iteration did not converge")


def exact_in_basis(positions, basis="cc-pvtz"):
    """FCI energy for one, two or three electrons."""
    mol = make_molecule(positions, basis, symmetric=False)
    mf = scf.ROHF(mol)
    mf.kernel()
    orbitals = np.asarray(mf.mo_coeff)
    n = orbitals.shape[1]
    one = orbitals.T @ mf.get_hcore() @ orbitals
    if len(positions) == 1:
        return np.linalg.eigvalsh(one)[0] + mol.energy_nuc()
    two = ao2mo.restore(1, ao2mo.full(mol.intor("int2e", aosym="s8"),
                                      orbitals), n)
    pair = np.ascontiguousarray(two.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
    if len(positions) == 2:
        matrix = np.kron(one, np.eye(n)) + np.kron(np.eye(n), one) + pair
        return np.linalg.eigvalsh(matrix)[0] + mol.energy_nuc()

    # The first two indices hold equal-spin electrons and are antisymmetric.
    def apply(vector):
        psi = vector.reshape(n, n, n)
        equal = (pair @ psi.reshape(n*n, n)).reshape(n, n, n)
        half = (psi.reshape(n, n*n) @ pair
                + one @ psi.reshape(n, n*n)).reshape(n, n, n)
        result = equal + half - half.transpose(1, 0, 2) + psi @ one
        return (0.5 * (result - result.transpose(1, 0, 2))).ravel()

    level = np.diag(one)
    hartree = np.einsum("iijj->ij", two)
    swap = np.einsum("ijij->ij", two)
    diagonal = (level[:, None, None] + level[None, :, None]
                + level[None, None, :] + (hartree - swap)[:, :, None]
                + hartree[:, None, :] + hartree[None, :, :]).ravel()
    start = np.zeros((n, n, n))
    start[0, 1, 0], start[1, 0, 0] = 1.0, -1.0
    return (lowest_eigenvalue(apply, diagonal, start.ravel())
            + mol.energy_nuc())


R_H2, R_TS, R_FAR = 1.40, 1.76, 10.0
ATOM = (0.0,)


def diatomic(distance):
    return (-distance / 2, distance / 2)


def triatomic(distance):
    return (-distance, 0.0, distance)


atom = calculate(ATOM)
molecule = calculate(diatomic(R_H2))
transition = calculate(triatomic(R_TS))
short_h3 = calculate(triatomic(R_H2))
long_h2 = calculate(diatomic(R_TS))
far_h2 = calculate(diatomic(R_FAR))

# Ring equations, and the ring energy from imaginary frequencies.
V, T, D = transition["direct"], transition["amplitudes"], transition["gaps"]
A = np.diag(D) + V
riccati_error = np.max(abs(V + A @ T + T @ A + T @ V @ T))
assert riccati_error < 1e-7
assert abs(0.5 * np.sum(V * T) - transition["ring"]) < 1e-8
nodes, weights = np.polynomial.legendre.leggauss(80)
frequency_energy = 0.0
for node, weight in zip(nodes, weights):
    frequency = (1 + node) / (1 - node)
    factor = np.sqrt(2 * D / (D**2 + frequency**2))
    response = factor[:, None] * V * factor
    logarithm = np.linalg.slogdet(np.eye(len(D)) + response)[1]
    frequency_energy += (weight * 2 / (1 - node)**2
                         * (logarithm - np.trace(response)) / (2 * np.pi))
assert abs(frequency_energy - transition["ring"]) < 1e-6

# SOSEX cancels the whole ring energy of one electron and half that of a pair.
assert abs(atom["sosex"] + atom["ring"]) < 1e-8
for pair_result in (molecule, long_h2, far_h2):
    assert abs(pair_result["sosex"] + pair_result["ring"] / 2) < 1e-6

# Second-order coefficient of RPA+SOSEX against an independent MP2 program.
hf_atom = calculate(ATOM, functional="HF")
hf_molecule = calculate(diatomic(R_H2), functional="HF")
hf_transition = calculate(triatomic(R_TS), functional="HF")
uhf = scf.UHF(make_molecule(triatomic(R_TS), "cc-pvtz"))
uhf.irrep_nelec = {"Ag": (1, 1)}
uhf.kernel()
assert abs(uhf.e_tot - hf_transition["exx"]) < 1e-6
mp2_energy = mp.UMP2(uhf).run().e_corr
coupling = 1e-4
weak = solve_rings(hf_transition["gaps"],
                   coupling * hf_transition["direct"])[1]
weak_limit = 0.5 * np.sum((hf_transition["direct"]
                           - hf_transition["exchange"]) * weak) / coupling
assert abs(weak_limit / mp2_energy - 1) < 1e-3

# Minimal-basis stretched H2 against the two-level formula.
minimal = calculate(diatomic(R_FAR), basis="sto-3g")
minimal_atom_mol = make_molecule(ATOM, "sto-3g")
onsite = minimal_atom_mol.intor("int2e").ravel()[0]
minimal_atom_energy = scf.hf.get_hcore(minimal_atom_mol)[0, 0]
K = (onsite - 1 / R_FAR) / 2
gap = minimal["gaps"][0]
two_level = 0.5 * (np.sqrt(gap**2 + 4 * gap * K) - gap - 2 * K)
assert abs(minimal["ring"] - two_level) < 1e-4
minimal_errors = [minimal[key] - 2 * minimal_atom_energy
                  for key in ("exx", "rpa", "corrected")]
assert abs(minimal_errors[0] - K) < 2e-3
assert abs(minimal_errors[1]) < 0.03
assert abs(minimal_errors[2] - K / 2) < 0.02

# FCI: check the solver, then the geometry and the reference barrier.
small_positions = triatomic(R_TS)
small_mf = scf.ROHF(make_molecule(small_positions, "6-31g", False)).run()
assert abs(exact_in_basis(small_positions, "6-31g")
           - fci.FCI(small_mf).kernel()[0]) < 1e-7
radii = np.array([R_TS - 0.06, R_TS, R_TS + 0.06])
fci_h3 = np.array([exact_in_basis(triatomic(r)) for r in radii])
parabola = np.polyfit(radii - R_TS, fci_h3, 2)
best_radius = R_TS - parabola[1] / (2 * parabola[0])
assert parabola[0] > 0 and abs(best_radius - R_TS) < 0.02
displaced = exact_in_basis((-R_TS, 0.10, R_TS))
assert displaced < fci_h3[1]
fci_atom = exact_in_basis(ATOM)
fci_h2 = exact_in_basis(diatomic(R_H2))
fci_barrier = fci_h3[1] - fci_h2 - fci_atom

# A definite energy difference that SOSEX makes worse.
true_far = exact_in_basis(diatomic(R_FAR)) - 2 * fci_atom
far_rpa = far_h2["rpa"] - 2 * atom["rpa"]
far_sosex = far_h2["corrected"] - 2 * atom["corrected"]
assert abs(far_sosex - true_far) > abs(far_rpa - true_far)


def barriers(ts, h2, h):
    return [ts[key] - h2[key] - h[key] for key in ("exx", "rpa", "corrected")]


pbe_barriers = barriers(transition, molecule, atom)
hf_barriers = barriers(hf_transition, hf_molecule, hf_atom)
large = [calculate(place, basis="cc-pvqz")
         for place in (triatomic(R_TS), diatomic(R_H2), ATOM)]
large_barriers = barriers(*large)


def show(label, value, unit="Ha", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


show("H2 bond length", R_H2, "bohr", 2)
show("H3 bond length, each bond", R_TS, "bohr", 2)
show("H3 symmetric-stretch minimum, FCI", best_radius, "bohr", 3)
show("H3 energy change, middle atom moved 0.10 bohr, FCI",
     displaced - fci_h3[1])
print("PBE orbitals, cc-pVTZ:")
for name, result in (("H", atom), ("H2", molecule), ("H3", transition),
                     ("H3 at 1.40 bohr", short_h3),
                     ("H2 at 1.76 bohr", long_h2)):
    print(f"{name}: EXX {result['exx']:.6f}, RPA Ec {result['ring']:.6f}, "
          f"SOSEX {result['sosex']:.6f}, min gap {result['gaps'].min():.4f} Ha")
show("H3 SOSEX, same-orbital part", transition["own"])
show("H3 SOSEX, different-orbital part",
     transition["sosex"] - transition["own"])
show("H3 ring energy from frequency integral", frequency_energy)
show("H3 MP2 correlation, HF orbitals", mp2_energy)
show("H3 second-order coefficient of RPA+SOSEX, HF orbitals", weak_limit)
print("FCI total energies, cc-pVTZ:")
show("H", fci_atom)
show("H2", fci_h2)
show("H3", fci_h3[1])
print(f"FCI barrier: {fci_barrier:.6f} Ha = "
      f"{fci_barrier * KJ_PER_MOL:.2f} kJ/mol")
for title, values in (("PBE orbitals, cc-pVTZ", pbe_barriers),
                      ("HF orbitals, cc-pVTZ", hf_barriers),
                      ("PBE orbitals, cc-pVQZ", large_barriers)):
    for method, value in zip(("EXX", "RPA", "RPA+SOSEX"), values):
        print(f"Barrier, {title}, {method}: {value:.6f} Ha = "
              f"{value * KJ_PER_MOL:.2f} kJ/mol")
    show(f"SOSEX barrier shift, {title}", values[2] - values[1])
for title, values in (("PBE", pbe_barriers), ("HF", hf_barriers)):
    show(f"RPA barrier error vs FCI, {title} orbitals, cc-pVTZ",
         values[1] - fci_barrier)
    show(f"RPA+SOSEX barrier error vs FCI, {title} orbitals, cc-pVTZ",
         values[2] - fci_barrier)
show("Stretched H2 bond length", R_FAR, "bohr", 1)
show("Stretched H2, STO-3G on-site repulsion U", onsite)
show("Stretched H2, STO-3G K", K)
show("Stretched H2, STO-3G gap", gap, "Ha", 8)
for method, value in zip(("EXX", "RPA", "RPA+SOSEX"), minimal_errors):
    show(f"Stretched H2 minus two H, STO-3G, {method}", value)
show("Stretched H2 minus two H, cc-pVTZ, FCI", true_far)
show("Stretched H2 minus two H, cc-pVTZ, RPA", far_rpa)
show("Stretched H2 minus two H, cc-pVTZ, RPA+SOSEX", far_sosex)
print("tests ok")
```

Running it gives:

```
H2 bond length: 1.40 bohr
H3 bond length, each bond: 1.76 bohr
H3 symmetric-stretch minimum, FCI: 1.759 bohr
H3 energy change, middle atom moved 0.10 bohr, FCI: -0.000274 Ha
PBE orbitals, cc-pVTZ:
H: EXX -0.499361, RPA Ec -0.018249, SOSEX 0.018249, min gap 0.4930 Ha
H2: EXX -1.132183, RPA Ec -0.075474, SOSEX 0.037737, min gap 0.4244 Ha
H3: EXX -1.599959, RPA Ec -0.109440, SOSEX 0.059460, min gap 0.2818 Ha
H3 at 1.40 bohr: EXX -1.570867, RPA Ec -0.108396, SOSEX 0.057873, min gap 0.2555 Ha
H2 at 1.76 bohr: EXX -1.112765, RPA Ec -0.079037, SOSEX 0.039518, min gap 0.3515 Ha
H3 SOSEX, same-orbital part: 0.048184 Ha
H3 SOSEX, different-orbital part: 0.011276 Ha
H3 ring energy from frequency integral: -0.109440 Ha
H3 MP2 correlation, HF orbitals: -0.038487 Ha
H3 second-order coefficient of RPA+SOSEX, HF orbitals: -0.038487 Ha
FCI total energies, cc-pVTZ:
H: -0.499810 Ha
H2: -1.172335 Ha
H3: -1.656308 Ha
FCI barrier: 0.015837 Ha = 41.58 kJ/mol
Barrier, PBE orbitals, cc-pVTZ, EXX: 0.031585 Ha = 82.93 kJ/mol
Barrier, PBE orbitals, cc-pVTZ, RPA: 0.015867 Ha = 41.66 kJ/mol
Barrier, PBE orbitals, cc-pVTZ, RPA+SOSEX: 0.019341 Ha = 50.78 kJ/mol
SOSEX barrier shift, PBE orbitals, cc-pVTZ: 0.003474 Ha
Barrier, HF orbitals, cc-pVTZ, EXX: 0.027987 Ha = 73.48 kJ/mol
Barrier, HF orbitals, cc-pVTZ, RPA: 0.021561 Ha = 56.61 kJ/mol
Barrier, HF orbitals, cc-pVTZ, RPA+SOSEX: 0.022329 Ha = 58.63 kJ/mol
SOSEX barrier shift, HF orbitals, cc-pVTZ: 0.000769 Ha
Barrier, PBE orbitals, cc-pVQZ, EXX: 0.031635 Ha = 83.06 kJ/mol
Barrier, PBE orbitals, cc-pVQZ, RPA: 0.015730 Ha = 41.30 kJ/mol
Barrier, PBE orbitals, cc-pVQZ, RPA+SOSEX: 0.018843 Ha = 49.47 kJ/mol
SOSEX barrier shift, PBE orbitals, cc-pVQZ: 0.003114 Ha
RPA barrier error vs FCI, PBE orbitals, cc-pVTZ: 0.000031 Ha
RPA+SOSEX barrier error vs FCI, PBE orbitals, cc-pVTZ: 0.003504 Ha
RPA barrier error vs FCI, HF orbitals, cc-pVTZ: 0.005724 Ha
RPA+SOSEX barrier error vs FCI, HF orbitals, cc-pVTZ: 0.006493 Ha
Stretched H2 bond length: 10.0 bohr
Stretched H2, STO-3G on-site repulsion U: 0.774606 Ha
Stretched H2, STO-3G K: 0.337303 Ha
Stretched H2, STO-3G gap: 0.00009812 Ha
Stretched H2 minus two H, STO-3G, EXX: 0.337193 Ha
Stretched H2 minus two H, STO-3G, RPA: 0.005594 Ha
Stretched H2 minus two H, STO-3G, RPA+SOSEX: 0.171394 Ha
Stretched H2 minus two H, cc-pVTZ, FCI: -0.000003 Ha
Stretched H2 minus two H, cc-pVTZ, RPA: 0.015487 Ha
Stretched H2 minus two H, cc-pVTZ, RPA+SOSEX: 0.111737 Ha
tests ok
```
